# Why Leakage Prefers Longer Trap Chains as a Dielectric Thickens: test program

```python
"""
Result under test: in a film of thickness L with random dilute traps, the mean
current density summed over chains of n traps (m = n + 1 hops), each treated as
independent of the others, is, for large L,
  J_n = e nu exp(-2 kappa L/m) (N/(2 kappa))^n (pi L/kappa)^(n-1) Gamma(1/m)^m / m
so that longer chains take over one after another as L grows.
Symbols: N usable trap density, kappa decay constant of the wave function,
nu attempt rate, hop rate nu exp(-2 kappa r), chain current e nu / sum exp(2 kappa r).
Reduced variables: X = 2 kappa L, eta = N/(2 kappa)^3, and
  J_n = e nu (2 kappa)^2 eta^n F_n(X), F_n = integral over all trap positions.
"""
import numpy as np
from scipy import constants as const
from scipy.special import gamma, lambertw


def gamma_factor(n):
    return gamma(1 / (n + 1)) ** (n + 1) / (n + 1)


def asymptotic_F(n, X):
    return np.exp(-X / (n + 1)) * (2 * np.pi * X) ** (n - 1) * gamma_factor(n)


def chain_integrals(x_max, step, t_step, n_max):
    """F_n on a grid of X, using 1/S = integral of exp(-s S) ds with s = exp(-t).
    For fixed s the position integral is a repeated convolution along the field."""
    x = np.arange(0, x_max + step / 2, step)
    size = len(x)
    F = np.zeros((n_max + 1, size))
    for t in np.arange(-5, x_max / 2 + 40, t_step):
        keep = min(size, int((t + 7) / step) + 1)
        r = x[:keep]
        end_hop = np.exp(-np.exp(r - t))
        end_hop[end_hop < 1e-100] = 0
        ring = 2 * np.pi * r * end_hop
        pieces = 0.5 * step * (ring[1:] + ring[:-1])
        inner_hop = np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
        end_hop[0] *= 0.5       # trapezoid end weights
        inner_hop[0] *= 0.5
        partial = end_hop
        for n in range(1, n_max + 1):
            closed = np.convolve(partial, end_hop)[:size] * step
            F[n, :len(closed)] += closed * np.exp(-t) * t_step
            if n < n_max:
                partial = np.convolve(partial, inner_hop)[:size] * step
                partial[0] = 0
                partial[partial < 1e-100] = 0
    return x, F


# ---- Gamma identity for three hops, by plain two-dimensional summation
v = np.arange(-80, 80.01, 0.2)
a, b = np.meshgrid(v, v)
identity_sum = np.sum(1 / (np.exp(a) + np.exp(b) + np.exp(-a - b))) * 0.2 ** 2
assert abs(identity_sum / gamma_factor(2) - 1) < 1e-5

# ---- full position integrals, and a direct quadrature for two traps
N_MAX = 8
x_grid, F = chain_integrals(100.0, 0.1, 0.25, N_MAX)


def F_at(n, X):
    return np.exp(np.interp(X, x_grid[10:], np.log(F[n, 10:])))


X_test = 30.0
p, w = np.polynomial.legendre.leggauss(80)
p, w = (p + 1) / 2, w / 2
first = X_test * p[:, None, None]
gap = (X_test - first) * p[None, :, None]
detour = 50 * p[None, None, :]
weight = (X_test * w[:, None, None] * (X_test - first) * w[None, :, None]
          * 50 * w[None, None, :])
hop = gap + detour
direct_F2 = np.sum(weight * 2 * np.pi * hop / (
    np.exp(first) + np.exp(hop) + np.exp(X_test - first - gap)))
assert abs(F_at(2, X_test) / direct_F2 - 1) < 5e-3

# ---- asymptotic law and its first correction at large thickness
x_far, F_far = chain_integrals(400.0, 0.4, 0.4, 3)
i_half, i_full = np.argmin(abs(x_far - 200)), np.argmin(abs(x_far - 400))
far_ratio = {}
for n in (1, 2, 3):
    half = F_far[n, i_half] / asymptotic_F(n, x_far[i_half])
    full = F_far[n, i_full] / asymptotic_F(n, x_far[i_full])
    correction = 1 + (n - 1) ** 2 * (n + 1) / x_far[i_full]
    assert abs(full / correction - 1) < 0.01
    if n > 1:
        assert abs(full - 1) < abs(half - 1)
    far_ratio[n] = full


# ---- random resistor network: mean number of traps visited by the current
def network_mean_traps(X, eta, side, samples, rng):
    visits = total = 0.0
    for _ in range(samples):
        count = rng.poisson(eta * X * side ** 2)
        if count == 0:
            continue
        z = rng.random(count) * X
        dist2 = (z[:, None] - z[None, :]) ** 2
        for _axis in range(2):
            y = rng.random(count) * side
            dy = y[:, None] - y[None, :]
            dy -= side * np.round(dy / side)
            dist2 += dy ** 2
        bond = np.exp(-np.sqrt(dist2))
        np.fill_diagonal(bond, 0)
        left, right = np.exp(-z), np.exp(z - X)
        matrix = np.diag(bond.sum(axis=1) + left + right) - bond
        potential = np.linalg.solve(matrix, left)
        flow = np.abs(bond * (potential[:, None] - potential[None, :])).sum()
        out = np.sum(right * potential)
        visits += 0.5 * (flow + np.sum(left * (1 - potential)) + out)
        total += out
    return visits / total


rng = np.random.default_rng(7)
eta_net = 2e-5
orders = np.arange(1, N_MAX + 1)
network_rows = []
for X in (12.0, 18.0, 24.0):
    parts = np.array([eta_net ** n * F_at(n, X) for n in orders])
    chain_mean = np.sum(orders * parts) / parts.sum()
    network_rows.append((X, chain_mean,
                         network_mean_traps(X, eta_net, 700.0, 200, rng)))
for X, chain_mean, net_mean in network_rows:
    assert abs(chain_mean - net_mean) < 0.2
assert network_rows[0][2] < network_rows[1][2] < network_rows[2][2]


# ---- several carriers in one chain: exclusion master equation, equal rates
def exclusion_gain(n):
    """Current with many carriers divided by the one-carrier current 1/(n+1)."""
    states = 2 ** n
    rate = np.zeros((states, states))
    for s in range(states):
        targets = []
        if not s & 1:
            targets.append(s | 1)
        for k in range(n - 1):
            if s >> k & 1 and not s >> (k + 1) & 1:
                targets.append(s ^ (3 << k))
        if s >> (n - 1) & 1:
            targets.append(s ^ (1 << (n - 1)))
        for target in targets:
            rate[target, s] += 1
            rate[s, s] -= 1
    rate[0, :] = 1
    rhs = np.zeros(states)
    rhs[0] = 1
    prob = np.linalg.solve(rate, rhs)
    current = sum(prob[s] for s in range(states) if s >> (n - 1) & 1)
    return current * (n + 1)


assert abs(exclusion_gain(1) - 1) < 1e-12

# ---- worked example: metal-HfO2-metal capacitor, rough typical parameters
e, hbar, kB = const.e, const.hbar, const.k
depth_eV, mass_ratio, temperature = 2.0, 0.15, 300.0
dos_cm3_eV, window_eV = 2e19, 0.05
attempt_rate, field = 1e12, 0.5e8           # 1/s, V/m
reorganisation_eV, breakdown_MV_cm = 1.0, 4.0
pad_um2 = 1e4
mass = mass_ratio * const.m_e
trap_density = dos_cm3_eV * window_eV * 1e6
two_kappa = 2 * np.sqrt(2 * mass * depth_eV * e) / hbar
eta = trap_density / two_kappa ** 3
kT_eV = kB * temperature / e
thick = x_grid[10:] / two_kappa
log_J = np.array([np.log(e * attempt_rate * two_kappa ** 2) + n * np.log(eta)
                  + np.log(F[n, 10:]) for n in orders])


def crossing(log_ratio):
    i = np.where(log_ratio < 0)[0][-1]
    frac = -log_ratio[i] / (log_ratio[i + 1] - log_ratio[i])
    return thick[i] + frac * (thick[i + 1] - thick[i])


def log_phonon_factor(n):
    """Classical-phonon hop factor for the energy drop of an equal gap."""
    drop = field * thick / (n + 1)
    return -(reorganisation_eV - drop) ** 2 / (4 * reorganisation_eV * kT_eV)


cross_full, cross_formula, cross_phonon = {}, {}, {}
for n in (2, 3, 4):
    log_ratio = log_J[n - 1] - log_J[n - 2]
    cross_full[n] = crossing(log_ratio)
    c_n = gamma_factor(n) / gamma_factor(n - 1)
    q = n * (n + 1)
    cross_formula[n] = q * lambertw(
        1 / (2 * np.pi * eta * c_n * q)).real / two_kappa
    assert abs(cross_formula[n] / cross_full[n] - 1) < 0.15
    if n < 4:
        cross_phonon[n] = crossing(
            log_ratio + log_phonon_factor(n) - log_phonon_factor(n - 1))
assert cross_full[2] < cross_full[3] < cross_full[4]


def direct_current(L):
    """Elastic tunnelling through the tilted barrier, zero-temperature supply."""
    energy = np.linspace(0, 3, 6001)        # eV below the emitter Fermi level
    top = depth_eV + energy
    rest = np.maximum(top - field * L, 0)
    action = (4 * np.sqrt(2 * mass * e) / (3 * hbar * field)
              * (top ** 1.5 - rest ** 1.5))
    supply = np.minimum(energy, field * L) * np.exp(-action)
    area = np.sum(0.5 * (supply[1:] + supply[:-1])) * (energy[1] - energy[0])
    return e * mass / (2 * np.pi ** 2 * hbar ** 3) * area * e ** 2


print("HfO2 capacitor, rough parameters")
print(f"trap depth {depth_eV:.1f} eV, tunnelling mass {mass_ratio:.2f} m_e")
print(f"trap density of states {dos_cm3_eV:.1e} cm^-3 eV^-1, "
      f"window {window_eV:.2f} eV")
print(f"usable trap density N {trap_density * 1e-6:.2e} cm^-3")
print(f"attempt rate {attempt_rate:.1e} s^-1, temperature {temperature:.0f} K")
print(f"field {field * 1e-8:.2f} MV/cm, rough breakdown {breakdown_MV_cm:.1f} MV/cm")
print(f"2 kappa {two_kappa * 1e-9:.3f} nm^-1, eta {eta:.3e}")
print(f"mean trap spacing N^(-1/3) {trap_density ** (-1 / 3) * 1e9:.2f} nm")
for n in (1, 2, 3, 4):
    print(f"Gamma factor, n={n}: {gamma_factor(n):.3f}")
print(f"three-hop Gamma integral by summation {identity_sum:.3f}")
for n in (1, 2, 3):
    print(f"full/asymptotic J_n at 2 kappa L = 400, n={n}: {far_ratio[n]:.4f}")
for n in (2, 3, 4):
    print(f"thickness where n={n} overtakes n={n - 1}: full {cross_full[n] * 1e9:.2f} nm, "
          f"formula {cross_formula[n] * 1e9:.2f} nm")

modal, slopes = [], []
for L_nm in (5.0, 7.0, 11.0):
    L = L_nm * 1e-9
    J = np.exp([np.interp(L, thick, row) for row in log_J])
    total_log = np.log(np.exp(log_J).sum(axis=0))
    slope = np.interp(L, thick, np.gradient(total_log, thick))
    slopes.append(-slope)
    best = int(orders[np.argmax(J)])
    modal.append(best)
    gap_best = L / (best + 1)
    gain = np.exp(two_kappa * L / 6)
    chains = J[best - 1] / (e * attempt_rate * np.exp(-two_kappa * gap_best))
    share = 100 * J / J.sum()
    print(f"L = {L_nm:.0f} nm: shares n=1..5 "
          + " ".join(f"{s:.1f}" for s in share[:5]) + " %")
    print(f"  leading n {best}, equal gap {gap_best * 1e9:.2f} nm, "
          f"mean n {np.sum(orders * J) / J.sum():.2f}")
    print(f"  second trap: tunnelling gain {gain:.3e}, "
          f"alignment factor {J[1] / J[0] / gain:.3e}, J2/J1 {J[1] / J[0]:.3e}")
    print(f"  trap current summed over independent chains {J.sum() * 1e-4:.2e} A/cm2, "
          f"direct tunnelling {direct_current(L) * 1e-4:.2e} A/cm2")
    print(f"  local thickness per decade of chain-sum current {-np.log(10) / slope * 1e9:.2f} nm")
    print(f"  leading J_n over current of one equal-gap hop {chains * 1e-12:.2e} per um2, "
          f"{chains * 1e-12 * pad_um2:.2e} in a {pad_um2:.0f} um2 pad")
    print(f"  traps within one gap {trap_density * 4 * np.pi / 3 * gap_best ** 3:.3f}, "
          f"reverse/forward hop {np.exp(-field * gap_best / kT_eV):.3f}, "
          f"tilt exponent {two_kappa * gap_best * field * gap_best / (4 * depth_eV):.2f}")
assert modal[0] < modal[1] < modal[2]
assert slopes[0] > slopes[1] > slopes[2]

for n in (2, 3):
    print(f"many carriers / one carrier, equal gaps, n={n}: {exclusion_gain(n):.3f}")
for n in (2, 3):
    print(f"n={n} crossover with phonon factor ({reorganisation_eV:.1f} eV): "
          f"{cross_phonon[n] * 1e9:.2f} nm")
print(f"eF/(2 kB T) {field / (2 * kT_eV) * 1e-9:.3f} nm^-1, equals 2 kappa at "
      f"{two_kappa * 2 * kT_eV * 1e-8:.2f} MV/cm")
print(f"network test, eta {eta_net:.1e}: mean traps visited")
for X, chain_mean, net_mean in network_rows:
    print(f"  2 kappa L = {X:.0f}: chain sum {chain_mean:.3f}, network {net_mean:.3f}")
print("finished without a failed check")
```

Running it gives:

```
HfO2 capacitor, rough parameters
trap depth 2.0 eV, tunnelling mass 0.15 m_e
trap density of states 2.0e+19 cm^-3 eV^-1, window 0.05 eV
usable trap density N 1.00e+18 cm^-3
attempt rate 1.0e+12 s^-1, temperature 300 K
field 0.50 MV/cm, rough breakdown 4.0 MV/cm
2 kappa 5.612 nm^-1, eta 5.657e-06
mean trap spacing N^(-1/3) 10.00 nm
Gamma factor, n=1: 1.571
Gamma factor, n=2: 6.409
Gamma factor, n=3: 43.198
Gamma factor, n=4: 407.843
three-hop Gamma integral by summation 6.409
full/asymptotic J_n at 2 kappa L = 400, n=1: 1.0000
full/asymptotic J_n at 2 kappa L = 400, n=2: 1.0090
full/asymptotic J_n at 2 kappa L = 400, n=3: 1.0418
thickness where n=2 overtakes n=1: full 5.67 nm, formula 5.74 nm
thickness where n=3 overtakes n=2: full 9.08 nm, formula 9.36 nm
thickness where n=4 overtakes n=3: full 12.61 nm, formula 13.17 nm
L = 5 nm: shares n=1..5 66.4 31.2 2.3 0.1 0.0 %
  leading n 1, equal gap 2.50 nm, mean n 1.36
  second trap: tunnelling gain 1.074e+02, alignment factor 4.374e-03, J2/J1 4.699e-01
  trap current summed over independent chains 5.44e-03 A/cm2, direct tunnelling 6.61e-05 A/cm2
  local thickness per decade of chain-sum current 0.96 nm
  leading J_n over current of one equal-gap hop 2.80e+02 per um2, 2.80e+06 in a 10000 um2 pad
  traps within one gap 0.065, reverse/forward hop 0.008, tilt exponent 0.22
L = 7 nm: shares n=1..5 15.2 64.6 18.4 1.8 0.1 %
  leading n 2, equal gap 2.33 nm, mean n 2.07
  second trap: tunnelling gain 6.975e+02, alignment factor 6.099e-03, J2/J1 4.254e+00
  trap current summed over independent chains 8.71e-05 A/cm2, direct tunnelling 1.22e-09 A/cm2
  local thickness per decade of chain-sum current 1.31 nm
  leading J_n over current of one equal-gap hop 1.71e+00 per um2, 1.71e+04 in a 10000 um2 pad
  traps within one gap 0.053, reverse/forward hop 0.011, tilt exponent 0.19
L = 11 nm: shares n=1..5 0.1 16.6 49.5 26.9 6.1 %
  leading n 3, equal gap 2.75 nm, mean n 3.25
  second trap: tunnelling gain 2.941e+04, alignment factor 9.387e-03, J2/J1 2.760e+02
  trap current summed over independent chains 2.93e-07 A/cm2, direct tunnelling 1.23e-18 A/cm2
  local thickness per decade of chain-sum current 1.98 nm
  leading J_n over current of one equal-gap hop 4.56e-02 per um2, 4.56e+02 in a 10000 um2 pad
  traps within one gap 0.087, reverse/forward hop 0.005, tilt exponent 0.27
many carriers / one carrier, equal gaps, n=2: 1.200
many carriers / one carrier, equal gaps, n=3: 1.429
n=2 crossover with phonon factor (1.0 eV): 6.50 nm
n=3 crossover with phonon factor (1.0 eV): 10.31 nm
eF/(2 kB T) 0.967 nm^-1, equals 2 kappa at 2.90 MV/cm
network test, eta 2.0e-05: mean traps visited
  2 kappa L = 12: chain sum 1.040, network 1.030
  2 kappa L = 18: chain sum 1.177, network 1.133
  2 kappa L = 24: chain sum 1.520, network 1.534
finished without a failed check
```
